Dear colleague,

In the model used here, the high-gain excess noise factor of your electron multiplier follows from one number, the product $ad$ of ionisation rate and dead space, once its holes are taken not to ionise. The seven problems below build this up step by step, and the last one treats your Al$_{0.7}$In$_{0.3}$AsSb device.

**Premises and conventions.** The field is uniform over $0<x<W$. Electrons enter at $x=0$ and drift towards $W$. Holes do not ionise, so $k=0$, where $k$ is the ratio of the hole rate to the electron rate. An electron is *fresh* when it enters and again after each ionisation, and the new electron is fresh too. A fresh electron cannot ionise within the dead space $d\ge 0$; beyond it, it ionises at the constant rate $a>0$ per unit length. Different paths are independent. $Z$ is the number of electrons that leave after one fresh electron has started with a distance $w$ left to travel. I write

$$m(w)=\langle Z\rangle,\qquad m_2(w)=\langle Z^2\rangle,\qquad F(w)=\frac{m_2(w)}{m(w)^2},$$

and $(f*g)(w)=\int_0^w f(u)\,g(w-u)\,du$.

## Problem 1: the path to an ionisation

Find the density $h(u)$ of the path $u$ from a fresh start to the next ionisation, its Laplace transform $L(s)$, and the transform of the survival probability $S(w)$.

**Solution.** Nothing happens up to $d$, and beyond it the rate is constant. Hence

$$h(u)=a\,e^{-a(u-d)}\ \ (u>d),\qquad h(u)=0\ \ (u<d).$$

The probability of no ionisation within $w$ is $S(w)=1$ for $w<d$ and $S(w)=e^{-a(w-d)}$ for $w>d$. For $s\ge 0$,

$$L(s)=\int_d^\infty a\,e^{-a(u-d)}e^{-su}\,du=\frac{a\,e^{-sd}}{a+s}.$$

Since $S'=-h$ and $S(0)=1$, integration by parts gives, for $s>0$,

$$\int_0^\infty S(w)\,e^{-sw}\,dw=\frac{1-L(s)}{s}.$$

Differentiating $L$ gives $-L'(s)=L(s)\left[d+\frac{1}{a+s}\right]$. At $s=0$ this is the mean path, $d+1/a$.

## Problem 2: the growth of the mean gain

Set up the recurrence for $m(w)$ and find its behaviour at large $w$.

**Solution.** Either the first electron leaves without ionising, or it ionises after a path $u$. In the second case two fresh electrons go on with $w-u$ left. Therefore

$$m(w)=S(w)+2\int_0^w h(u)\,m(w-u)\,du .$$

This is the Hayat–Saleh–Teich recurrence for $k=0$. Multiply it by $e^{-rw}$ and put $p(w)=e^{-rw}m(w)$:

$$p(w)=e^{-rw}S(w)+\int_0^w g(u)\,p(w-u)\,du,\qquad g(u)=2e^{-ru}h(u).$$

Now choose $r$ so that $g$ integrates to one:

$$2L(r)=1,\qquad\text{that is}\qquad 2a\,e^{-rd}=a+r .$$

$L$ falls continuously and strictly from 1 at $s=0$ to 0 at infinity, so there is one positive root. The function $e^{-rw}S(w)$ is decreasing and integrable, and $g$ is a probability density with finite mean. The key renewal theorem then gives $p(w)\to C$ with

$$C=\frac{\int_0^\infty e^{-rw}S(w)\,dw}{\int_0^\infty u\,g(u)\,du}=\frac{[1-L(r)]/r}{-2L'(r)}=\frac{1}{2r\left[d+\dfrac{1}{a+r}\right]} .$$

So $m(w)\sim C\,e^{rw}$. For $d=0$ the root is $r=a$ and $C=1$.

## Problem 3: the mean gain at finite width

Your layer has a finite width. Find $m(w)$ without the large-$w$ limit, for $d>0$.

**Solution.** Each ionisation adds one electron. If $b(u)$ is the mean density of ionisations at a distance $u$ from the start, then

$$m(w)=1+\int_0^w b(u)\,du .$$

Sort the ionisations by generation. The $n$th generation has $2^{n-1}$ possible lines of descent, and each reaches its ionisation after a sum of $n$ independent paths. That sum is $nd$ plus $n$ exponential lengths, so its density is

$$h_n(u)=\frac{a^n(u-nd)^{n-1}}{(n-1)!}\,e^{-a(u-nd)}\quad(u>nd),$$

and zero below $nd$. Hence $b(u)=\sum_{n\ge1}2^{n-1}h_n(u)$, and

$$m(w)=1+\sum_{n\ge 1,\;nd<w}2^{n-1}P_n\big(a(w-nd)\big),\qquad P_n(v)=\frac{1}{(n-1)!}\int_0^v y^{n-1}e^{-y}\,dy .$$

The sum is finite, because $n$ generations need at least the length $nd$. The transform of $h_n$ is $L^n$, so for $s>r$, where $2L(s)<1$,

$$\int_0^\infty b(u)\,e^{-su}\,du=\sum_{n\ge1}2^{n-1}L(s)^n=\frac{L(s)}{1-2L(s)} .$$

For $d=0$ the series for $b$ sums to $a\,e^{au}$, and $m(w)=e^{aw}$.

## Problem 4: the second moment

Find $m_2(w)$ in terms of $m$ and $b$.

**Solution.** After a first ionisation at $u$, $Z=Z_1+Z_2$ with two independent copies, each with $w-u$ left. Then $\langle Z^2\rangle=2m_2(w-u)+2m(w-u)^2$. Without an ionisation $Z^2=1$. This gives

$$m_2=S+2h*m^2+2h*m_2 .$$

An equation $y=f+2h*y$ is solved by iteration: $y=f+2b*f$, since $2b$ is the sum of all repeated convolutions of $2h$. The part $f=S$ returns $m$, by the recurrence of Problem 2. The part $f=2h*m^2$ returns $(2h+2b*2h)*m^2=2b*m^2$. Together,

$$m_2(w)=m(w)+2\int_0^w b(u)\,m(w-u)^2\,du .$$

Two cases check the factors.

- For $d<w<2d$ at most one ionisation fits in, so $Z$ is 1 with probability $S$ and 2 otherwise. Directly, $m_2=4-3S$. The formula has $m(w-u)=1$ throughout the range where $b\neq0$ and gives $m+2(m-1)=3m-2$. With $m=2-S$ this is $4-3S$.
- For $d=0$ the integral gives $m_2=2e^{2aw}-e^{aw}$, hence $F=2-1/m$.

## Problem 5: the excess noise factor at high gain

Find $F_\infty=\lim_{w\to\infty}F(w)$.

**Solution.** Divide the last result by $m(w)^2$:

$$F(w)=\frac{1}{m(w)}+2\int_0^w b(u)\left[\frac{m(w-u)}{m(w)}\right]^2du .$$

The first term vanishes as $w\to\infty$. At fixed $u$, Problem 2 gives $m(w-u)/m(w)\to e^{-ru}$.

The limit may be taken under the integral for the following reason. The function $p(w)=e^{-rw}m(w)$ is continuous and positive and has a positive limit, so it lies between two positive constants. The ratio is therefore at most a constant times $e^{-ru}$. The function $b(u)\,e^{-2ru}$ is integrable, because $2L(2r)<2L(r)=1$. Dominated convergence then yields

$$F_\infty=2\int_0^\infty b(u)\,e^{-2ru}\,du=\frac{2L(2r)}{1-2L(2r)} .$$

The prefactor $C$ has dropped out.

## Problem 6: noise as a measure of $ad$

Show how $F_\infty$ depends on $ad$, and invert the relation so that you can read $ad$ from a noise value.

**Solution.** Put $t=r/a$. The root condition becomes $2e^{-adt}=1+t$, with $0<t\le1$. It supplies the exponential in $L(2r)$:

$$L(2r)=\frac{e^{-2rd}}{1+2t}=\frac{(1+t)^2}{4(1+2t)},\qquad F_\infty=\frac{(1+t)^2}{1+2t-t^2}.$$

Rearranged,

$$\frac{1}{F_\infty-1}=\frac12\left(1+\frac1t\right)^2-1 ,$$

so $F_\infty$ rises with $t$. The root condition solved for $ad$ reads

$$ad=\frac1t\ln\frac{2}{1+t} .$$

Its right side falls strictly as $t$ rises: it tends to infinity as $t\to0$ and is zero at $t=1$. Consequently $F_\infty$ falls steadily from 2 at $d=0$ towards 1 as $ad\to\infty$. In that limit $rd\to\ln 2$: the gain grows as if it doubled once per dead space.

For four assumed values of $ad$ the formulas give:

| $ad$ | $t=r/a$ | $F_\infty$ |
|---|---|---|
| 0.2 | 0.729 | 1.55 |
| 0.5 | 0.532 | 1.32 |
| 1 | 0.375 | 1.17 |
| 3 | 0.177 | 1.05 |

For the inverse, solve the rearranged formula for $t$ and take the positive root:

$$t=\left[\sqrt{\frac{2F_\infty}{F_\infty-1}}-1\right]^{-1}.$$

Suppose your high-gain reading were $F_\infty=1.25$, a made-up value. Then $t=0.462$ and $ad=0.677$. The dead space would make up the fraction $ad/(1+ad)=0.404$ of the mean ionisation path $d+1/a$.

## Problem 7: the Al$_{0.7}$In$_{0.3}$AsSb multiplier

Model your multiplier with an assumed width $W=1000$ nm, an assumed dead space $d=100$ nm and an assumed rate $a=4 \times 10^{4}$ cm$^{-1}$. Take the assumed ratio $k=0.01$.

(a) Find the mean gain and the excess noise factor with the holes switched off.
(b) Bound the probability that a hole ionises after the injection of one electron.

**Solution (a).** Here $ad=0.40$, and the root of $2e^{-adt}=1+t$ is $t=0.584$. The growth rate is $r=ta=2.33 \times 10^{4}$ cm$^{-1}$, so at large width the mean gain doubles over each further $\ln2/r=297$ nm.

The prefactor is $C=0.831$, and $C\,e^{rW}=8.57$. The finite sum of Problem 3 gives $m(W)=8.57$.

For the noise, the formula of Problem 4 gives $F(W)=1.33$ at this width. The high-gain limit is $F_\infty=1.37$, which lies above it. With $d=0$ and the same mean gain, $F=2-1/m$ would be 1.88. In this model the dead space thus lowers the excess noise factor from 1.88 to 1.33.

**Solution (b).** Let a hole ionise at a rate of at most $ka$ per unit length; a dead space for holes is then allowed as well. Follow first the cascade that the electrons make by themselves. It creates holes at $x$ with the mean density $b(x)$, and each of them travels the distance $x$ back to the entrance. The mean number of ionisations by these holes is therefore at most

$$H=ka\int_0^W x\,b(x)\,dx=ka\int_0^W\left[m(W)-m(x)\right]dx ,$$

where the second form follows from $b=m'$ by partial integration. The assumed values give $H=0.210$.

The probability of at least one such event cannot exceed its mean number. Hence, with a probability of at least $1-H=0.790$, no hole ionises after the injection of one electron, and the number of electrons collected is the one from the $k=0$ cascade. The bound concerns single injections. It does not bound the shift of $m$ or $F$, because the remaining injections can carry additional gain.

For your own layer, replace the assumed $a$, $d$, $W$ and $k$. The product $ad$ then sets $F_\infty$, the ratio $W/d$ together with $ad$ sets $m(W)$ and $F(W)$, and, if $H<1$, no hole ionises after a single injection with a probability of at least $1-H$.